# Conduction band offset from charge neutrality levels and interface pinning: verification in Python

```python
# Result under test: conduction offset at a semiconductor(a)/oxide(b) interface,
#   C = (chi_a - phi_a) - (chi_b - phi_b) + S*(phi_a - phi_b),
#   S = 1/(1 + e^2 D d/eps),  D = D_a*D_b/(D_a + D_b).
# chi: electron affinity (eV); phi: depth of neutrality level below vacuum (eV);
# S: pinning factor; D_a, D_b: gap-state densities (1/(m^2 eV));
# d: distance between charge sheets (m); eps: permittivity of the interface.
# Independent road: Fermi occupation of discrete levels, Poisson's equation on
# a grid, and a self-consistent vacuum step.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

chi_a, chi_b, phi_a, phi_b, S = 4.05, 2.4, 4.95, 4.5, 0.53
d, eps_r, temperature = 0.3e-9, 3.0, 300.0
kT = const.k * temperature / const.e                 # eV
e_over_eps = const.e / (const.epsilon_0 * eps_r)     # V m

# Discrete gap levels, measured from the neutrality level (midpoints, eV)
level_step = 1e-3
levels = (np.arange(-4000, 4000) + 0.5) * level_step
neutral_filling = (levels < 0).astype(float)

# Narrow Gaussian charge sheets centred at z = 0 and z = d
z = np.linspace(-d, 2 * d, 3001)
width = d / 10
norm = width * np.sqrt(2 * np.pi)
sheet_a = np.exp(-0.5 * (z / width) ** 2) / norm
sheet_b = np.exp(-0.5 * ((z - d) / width) ** 2) / norm


def excess_electrons(density, fermi_minus_neutrality):
    filling = expit((fermi_minus_neutrality - levels) / kT)
    return density * np.sum(filling - neutral_filling) * level_step


def poisson_step(n_a, n_b):
    """Electron-energy step (eV) from left to right, zero field at left."""
    curvature = -e_over_eps * (n_a * sheet_a + n_b * sheet_b)
    slope = cumulative_trapezoid(curvature, z, initial=0)
    return cumulative_trapezoid(slope, z, initial=0)[-1]


def solve_interface(D_a, D_b, xa=chi_a, xb=chi_b, pa=phi_a, pb=phi_b):
    """Return offset, vacuum step, Fermi level and electrons gained by a."""
    def fill(step):
        na_level, nb_level = -pa, step - pb
        low = min(na_level, nb_level) - 0.1
        high = max(na_level, nb_level) + 0.1

        def total(ef):
            return (excess_electrons(D_a, ef - na_level)
                    + excess_electrons(D_b, ef - nb_level))
        ef = brentq(total, low, high, xtol=1e-14)
        n_b = excess_electrons(D_b, ef - nb_level)
        return ef, -n_b, n_b

    def mismatch(step):
        _, n_a, n_b = fill(step)
        return poisson_step(n_a, n_b) - step
    step = brentq(mismatch, -2.0, 2.0, xtol=1e-13)
    ef, n_a, _ = fill(step)
    edge_a, edge_b = -xa, step - xb
    return edge_b - edge_a, step, ef, n_a


def offset_formula(s, xa=chi_a, xb=chi_b, pa=phi_a, pb=phi_b):
    return (xa - pa) - (xb - pb) + s * (pa - pb)


def pinning_formula(D_a, D_b):
    return 1 / (1 + e_over_eps * d * D_a * D_b / (D_a + D_b))


# Offset and pinning law for unequal densities and both signs of the mismatch
for D_a, D_b in [(1e17, 3e17), (2e18, 4e17), (5e17, 5e18)]:
    for pa in (4.95, 4.1):
        numeric = solve_interface(D_a, D_b, pa=pa)[0]
        formula = offset_formula(pinning_formula(D_a, D_b), pa=pa)
        assert abs(numeric - formula) < 1e-6

# State density that belongs to the given pinning factor
D_series = (1 / S - 1) / (e_over_eps * d)
D_equal = 2 * D_series
offset_num, step_num, fermi_num, gained = solve_interface(D_equal, D_equal)
offset = offset_formula(S)
assert abs(offset_num - offset) < 1e-6
assert round(offset_num, 2) == 1.44
assert abs(step_num + (1 - S) * (phi_a - phi_b)) < 1e-6
mismatch_num = (step_num - phi_b) + phi_a
assert abs(mismatch_num - S * (phi_a - phi_b)) < 1e-6
assert abs(gained / (D_series * mismatch_num) - 1) < 1e-6
assert gained > 0 and step_num < 0

# Only the series combination of the densities matters for the offset
D_b_uneven = D_series * (1 + 1 / 4)
offset_uneven = solve_interface(4 * D_b_uneven, D_b_uneven)[0]
assert abs(offset_uneven - offset_num) < 1e-6

# Limits of very few and very many gap states
offset_few = solve_interface(1e12, 1e12)[0]
offset_many = solve_interface(1e22, 1e22)[0]
affinity_offset = chi_a - chi_b
aligned_offset = (phi_b - chi_b) - (phi_a - chi_a)
assert abs(offset_few - affinity_offset) < 1e-5
assert abs(offset_many - aligned_offset) < 1e-3   # residual S is about 1e-4

# Metal limit of side a: barrier and its slope in the work function
D_metal = 1e4 * D_series


def metal_barrier(work_function):
    _, step, ef, _ = solve_interface(D_metal, D_series, pa=work_function)
    return step - chi_b - ef


barrier = metal_barrier(phi_a)
slope_metal = (metal_barrier(phi_a + 0.1) - metal_barrier(phi_a - 0.1)) / 0.2
# finite metal density leaves relative deviations of order 1e-4
assert abs(slope_metal - S) < 3e-4
assert abs(barrier - (S * (phi_a - phi_b) + phi_b - chi_b)) < 3e-4

# Sensitivities from the self-consistent model
h = 0.01
base = dict(xa=chi_a, xb=chi_b, pa=phi_a, pb=phi_b)
sens = {}
for key in base:
    up, down = dict(base), dict(base)
    up[key] += h
    down[key] -= h
    sens[key] = (solve_interface(D_equal, D_equal, **up)[0]
                 - solve_interface(D_equal, D_equal, **down)[0]) / (2 * h)
expected = dict(xa=1.0, xb=-1.0, pa=-(1 - S), pb=1 - S)
for key in base:
    assert abs(sens[key] - expected[key]) < 1e-5


def offset_at_pinning(s):
    density = 2 * (1 / s - 1) / (e_over_eps * d)
    return solve_interface(density, density)[0]


offset_low, offset_high = offset_at_pinning(S - 0.05), offset_at_pinning(S + 0.05)
sens_S = (offset_high - offset_low) / 0.1
assert abs(sens_S - (phi_a - phi_b)) < 1e-4

# If S came from metal contacts and side a has the same density as the oxide
offset_finite, step_finite, _, _ = solve_interface(D_series, D_series)
S_finite = (phi_a - phi_b + step_finite) / (phi_a - phi_b)
assert abs(S_finite - pinning_formula(D_series, D_series)) < 1e-5
assert S < S_finite < 1 and offset < offset_finite < affinity_offset

wrong_sign = aligned_offset - S * (phi_a - phi_b)

print(f"silicon affinity: {chi_a:.2f} eV")
print(f"oxide affinity: {chi_b:.2f} eV")
print(f"silicon neutrality depth: {phi_a:.2f} eV")
print(f"oxide neutrality depth: {phi_b:.2f} eV")
print(f"pinning factor S: {S:.2f} (no unit)")
print(f"silicon neutrality level below conduction edge: {phi_a-chi_a:.2f} eV")
print(f"oxide neutrality level below conduction edge: {phi_b-chi_b:.2f} eV")
print(f"difference of neutrality depths: {phi_a-phi_b:.2f} eV")
print(f"offset for S = 1 (affinity rule): {affinity_offset:.2f} eV")
print(f"offset for S = 0 (levels aligned): {aligned_offset:.2f} eV")
print(f"remaining mismatch S*(difference): {S*(phi_a-phi_b):.4f} eV")
print(f"vacuum step, formula: {-(1-S)*(phi_a-phi_b):.4f} eV")
print(f"vacuum step, self-consistent: {step_num:.4f} eV")
print(f"conduction offset, formula: {offset:.4f} eV")
print(f"conduction offset, self-consistent: {offset_num:.4f} eV")
print(f"conduction offset, rounded: {offset_num:.2f} eV")
print(f"offset with wrong sign of S term: {wrong_sign:.4f} eV")
print(f"offset at S = {S-0.05:.2f}: {offset_low:.4f} eV")
print(f"offset at S = {S+0.05:.2f}: {offset_high:.4f} eV")
print(f"sensitivity to silicon affinity: {sens['xa']:.3f} eV/eV")
print(f"sensitivity to oxide affinity: {sens['xb']:.3f} eV/eV")
print(f"sensitivity to silicon neutrality depth: {sens['pa']:.3f} eV/eV")
print(f"sensitivity to oxide neutrality depth: {sens['pb']:.3f} eV/eV")
print(f"sensitivity to S: {sens_S:.3f} eV per unit S")
print(f"sheet distance: {d*1e9:.1f} nm")
print(f"relative permittivity: {eps_r:.1f} (no unit)")
print(f"temperature in level filling: {temperature:.0f} K")
print(f"series state density for S: {D_series*1e-4:.3e} 1/(cm^2 eV)")
print(f"density on each side if equal: {D_equal*1e-4:.3e} 1/(cm^2 eV)")
print(f"electrons gained by silicon: {gained*1e-4:.3e} 1/cm^2")
print(f"common Fermi level from silicon vacuum: {fermi_num:.4f} eV")
print(f"metal-limit barrier slope: {slope_metal:.3f} (no unit)")
print(f"metal-limit electron barrier: {barrier:.3f} eV")
print(f"S if silicon density equals oxide density: {S_finite:.3f} (no unit)")
print(f"offset in that case: {offset_finite:.3f} eV")
print("all good")
```

It prints:

```
silicon affinity: 4.05 eV
oxide affinity: 2.40 eV
silicon neutrality depth: 4.95 eV
oxide neutrality depth: 4.50 eV
pinning factor S: 0.53 (no unit)
silicon neutrality level below conduction edge: 0.90 eV
oxide neutrality level below conduction edge: 2.10 eV
difference of neutrality depths: 0.45 eV
offset for S = 1 (affinity rule): 1.65 eV
offset for S = 0 (levels aligned): 1.20 eV
remaining mismatch S*(difference): 0.2385 eV
vacuum step, formula: -0.2115 eV
vacuum step, self-consistent: -0.2115 eV
conduction offset, formula: 1.4385 eV
conduction offset, self-consistent: 1.4385 eV
conduction offset, rounded: 1.44 eV
offset with wrong sign of S term: 0.9615 eV
offset at S = 0.48: 1.4160 eV
offset at S = 0.58: 1.4610 eV
sensitivity to silicon affinity: 1.000 eV/eV
sensitivity to oxide affinity: -1.000 eV/eV
sensitivity to silicon neutrality depth: -0.470 eV/eV
sensitivity to oxide neutrality depth: 0.470 eV/eV
sensitivity to S: 0.450 eV per unit S
sheet distance: 0.3 nm
relative permittivity: 3.0 (no unit)
temperature in level filling: 300 K
series state density for S: 4.901e+13 1/(cm^2 eV)
density on each side if equal: 9.801e+13 1/(cm^2 eV)
electrons gained by silicon: 1.169e+13 1/cm^2
common Fermi level from silicon vacuum: -4.8307 eV
metal-limit barrier slope: 0.530 (no unit)
metal-limit electron barrier: 2.338 eV
S if silicon density equals oxide density: 0.693 (no unit)
offset in that case: 1.512 eV
all good
```
